# Why the relative LDA exchange error falls with atomic number

A helium atom holds two electrons in one orbital, and its density changes severalfold across the region where the electrons are found. The local density approximation (LDA) treats each point as part of a uniform electron gas and misses 14 percent of the exchange energy. In xenon, with its steep core and its shells, the same approximation misses about 5 percent. The density of xenon is far from uniform, so the improvement needs an explanation.

## What happens

Hartree atomic units are used, with energies in hartree. The atoms are nonrelativistic closed shells, and correlation is left out. The reference is the Fock exchange energy of Hartree–Fock orbitals in a finite basis, and LDA is evaluated on the same density:

$$E_x^{\rm LDA}=-C_x\int n^{4/3}\,d^3r,\qquad C_x=\frac34\left(\frac3\pi\right)^{1/3}.$$

The deficit is $\Delta=E_x^{\rm LDA}-E_x>0$, and the relative error is $\Delta/|E_x|$.

| Atom | $E_x$ | $\Delta$ | Error | $\bar s$ |
|---|---|---|---|---|
| He | −1.0258 | 0.1417 | 13.8% | 0.911 |
| Mg | −15.994 | 1.383 | 8.6% | 0.652 |
| Xe | −179.10 | 8.531 | 4.8% | 0.445 |

For xenon, $8.531/179.10=0.048$. The relative error falls while the absolute error grows sixtyfold. The last column is a mean of the reduced gradient

$$s=\frac{|\nabla n|}{2k_Fn},\qquad k_F=(3\pi^2n)^{1/3}.$$

The exchange hole around an electron has a size of about $1/k_F$, and the density changes appreciably over $n/|\nabla n|$. Up to the factor 2, $s$ is the ratio of these lengths. When it is small, the hole samples a nearly uniform density, which is the situation LDA describes.

## Why $s$ falls as $Z^{-1/3}$

In a large neutral atom the leading description is Thomas–Fermi theory. The highest occupied level lies at zero energy, so $k_F^2/2$ equals the attractive potential, written as $Z\chi/r$ with $\chi(0)=1$. Poisson's equation gives

$$\frac{Z}{r}\frac{d^2\chi}{dr^2}=4\pi n=\frac{4}{3\pi}\left(\frac{2Z\chi}{r}\right)^{3/2}.$$

Set $r=bZ^{-1/3}x$. Multiplying by $r/Z$ and by $(bZ^{-1/3})^2$ leaves

$$\frac{d^2\chi}{dx^2}=\frac{8\sqrt2}{3\pi}\,b^{3/2}\,\frac{\chi^{3/2}}{\sqrt x}.$$

All powers of $Z$ have cancelled. The choice $b=\frac12(3\pi/4)^{2/3}$ makes the prefactor one, so a single function $\chi(x)$ serves every atom. Because $n\propto(\chi/x)^{3/2}$,

$$\frac{|\nabla n|}{n}=\frac{3Z^{1/3}}{2b}\left(\frac1x-\frac{\chi'}{\chi}\right),\qquad k_F=Z^{2/3}\sqrt{\frac{2\chi}{bx}}.$$

The density length shrinks as $Z^{-1/3}$, but the hole shrinks faster, as $Z^{-2/3}$. Their ratio is

$$s=Z^{-1/3}\,\frac34\left(\frac1x-\frac{\chi'}{\chi}\right)\sqrt{\frac{x}{2b\chi}}.$$

The function multiplying $Z^{-1/3}$ is nearly flat for $0.2<x<2$, a range that holds about 62 percent of the LDA exchange energy; it grows without bound towards the nucleus and far out. It is 1.70 at $x=0.2$, 1.43 at $x=1$ and 1.60 at $x=2$, with a minimum of 1.41. Its median, weighted by LDA exchange energy, is 1.55, so half of that energy comes from places where $sZ^{1/3}$ lies between 1.41 and 1.55. This is the bulk of the atom.

**How far real atoms follow.** Weight $s$ with $n^{4/3}$. Since $n^{4/3}s=|\nabla n|/[2(3\pi^2)^{1/3}]$, the mean needs only $\int|\nabla n|\,d^3r$. For a spherical density that decreases outward, integration by parts gives

$$\int|\nabla n|\,d^3r=-4\pi\int_0^\infty r^2n'\,dr=8\pi\int_0^\infty rn\,dr=2\int\frac nr\,d^3r.$$

With $C_x=\frac{3}{4\pi}(3\pi^2)^{1/3}$ the mean becomes

$$\bar s=\frac{\int (n/r)\,d^3r}{(3\pi^2)^{1/3}\int n^{4/3}\,d^3r}=\frac{3}{4\pi}\,\frac{\int (n/r)\,d^3r}{|E_x^{\rm LDA}|}.$$

Both integrals have Thomas–Fermi limits. The first is the repulsive potential of the electrons at the nucleus. Expanding $Z\chi/r$ at small $r$ gives $Z/r+\chi'(0)Z^{4/3}/b$, so the integral is $|\chi'(0)|Z^{4/3}/b$, with $\chi'(0)=-1.588$. For the second, the LDA exchange energy per volume has magnitude $k_F^4/(4\pi^3)$, hence

$$|E_x^{\rm LDA}|=\frac1{\pi^2}\int_0^\infty k_F^4r^2\,dr=\frac{4Z^2}{\pi^2}\int_0^\infty\chi^2\,dr=AZ^{5/3},\qquad A=\frac{4b}{\pi^2}\int_0^\infty\chi^2dx=0.2208.$$

The computed ratio $|E_x^{\rm LDA}|/Z^{5/3}$ is 0.278 for He, 0.232 for Mg and 0.221 for Xe; the closeness of this one xenon value to $A$ does not show convergence to that precision. The mean should approach $\bar sZ^{1/3}=1.94$. The computed values are 1.15 for He, 1.49 for Mg and 1.68 for Xe. The limit is approached slowly, and $\bar s$ falls by a factor of 2.0 from He to Xe, where a pure $Z^{-1/3}$ law would give 3.

## Why the error does not simply follow $Z^{-2/3}$

A correction to a scalar energy cannot be linear in the vector $\nabla n$. A term $f(n)\nabla^2n$ is allowed, but integration by parts turns it into $-f'(n)|\nabla n|^2$. Exchange scales as an inverse length, which fixes the remaining power of $n$. For a slowly varying density the first correction is therefore

$$\Delta\simeq\mu\int C_xn^{4/3}s^2\,d^3r,$$

with a dimensionless constant $\mu$. If $s\propto Z^{-1/3}$ held everywhere, the relative error would fall as $Z^{-2/3}$. From helium to xenon that is a factor $27^{2/3}=9$, predicting $13.8/9=1.5$ percent. The computed error is three times larger.

Part of the discrepancy is the slow approach just seen: $(0.445/0.911)^2=0.24$, which would give 3.3 percent. The square of a mean $s$ is therefore not a sufficient measure either. Nor is the full integral with one fixed $\mu$: on the Hartree–Fock densities $\int C_xn^{4/3}s^2\,d^3r$ divided by $Z$ is 0.50 for He and 0.71 for Xe, so the $\mu$ needed to match $\Delta$ rises from 0.14 to 0.22, and the helium value would give about 3.1 percent for xenon. The region near the nucleus does change the form of the large-$Z$ law, as follows. For $1/Z\ll r\ll Z^{-1/3}$ screening is weak, $\chi\approx1$, and

$$k_F^2=\frac{2Z}{r},\qquad n\propto r^{-3/2},\qquad s=\frac{3}{4rk_F},\qquad s^2=\frac{9}{32Zr}.$$

The contribution to the integral from a shell of thickness $dr$ is

$$\frac{k_F^4r^2}{\pi^2}\,s^2\,dr=\frac{9k_F^2}{16\pi^2}\,dr=\frac{9Z}{8\pi^2}\,\frac{dr}{r}.$$

Each factor $e$ in radius contributes the same amount, $0.114Z$. The zone begins near $1/Z$, where the density of the 1s electrons levels off, and ends near $Z^{-1/3}$, where screening sets in. It spans $\ln(Z^{-1/3}/Z^{-1})=\frac23\ln Z$ such factors, so

$$\Delta\simeq Z\,(B\ln Z+C),\qquad \frac{\Delta}{|E_x|}\simeq\frac{B\ln Z+C}{A}\,Z^{-2/3}.$$

The error still tends to zero in relative terms, but a logarithm delays it.

The gradient formula gives $B=3\mu/(4\pi^2)$. With the known coefficient of the slowly varying gas, $\mu=10/81$, this is 0.0094. The atoms require more. The computed $\Delta/Z$ is 0.0709 for He and 0.1580 for Xe, an average slope of

$$\frac{0.1580-0.0709}{\ln 27}=\frac{0.0871}{3.296}=0.026.$$

The gradient argument thus supplies the form of the law and not its coefficient. The inner end of the zone, where $s$ does not shrink as $Z$ grows, does not explain the shortfall: it covers a fixed range of $Zr$ and can change only $C$, while $B$ collects from the whole zone, where $s^2=9/(32Zr)$ becomes small. Why the coefficient is larger is not derived here; its size is taken from the computed values.

## Two controls

**Density alone is not the cause.** Xenon is much denser than helium, and one might credit the high density. A two-electron ion with $Z=54$ separates the two explanations. For hydrogenic orbitals $n_Z(\mathbf r)=Z^3n_1(Z\mathbf r)$, so $|\nabla n|/n$ and $k_F$ both grow as $Z$. Then $s$ is unchanged, exact and LDA exchange both grow as $Z$, and the relative error stays fixed. The Hartree–Fock calculation for the ion gives an error of 14.2 percent and $\bar s=0.89$, close to helium. The improvement comes from having many electrons, which makes the hole small compared with the atom.

**Larger electron numbers.** Noninteracting electrons filling $q$ complete hydrogenic shells provide a model that can be followed beyond xenon:

| $N$ | Error | $\bar sN^{1/3}$ | $\Delta/Z$ |
|---|---|---|---|
| 2 | 14.2% | 1.12 | 0.089 |
| 28 | 5.1% | 1.35 | 0.173 |
| 110 | 2.6% | 1.42 | 0.219 |
| 408 | 1.3% | 1.46 | 0.262 |

Here the approach of $\bar s$ to its limit can be traced. A shell of principal number $m$ holds $2m^2$ electrons, each with $\langle1/r\rangle=Z/m^2$, so $\int(n/r)\,d^3r=2qZ$. The electron number is $N=q(q+1)(2q+1)/3\approx\frac23(q+\frac12)^3$. Therefore

$$2q\approx2\left(\frac{3N}{2}\right)^{1/3}-1.$$

The $-1$ is a relative correction of order $N^{-1/3}$, about 6 percent at $N=408$. The limit follows from the Thomas–Fermi density of this model, given below: $k_F^2=(2Z/r)(1-r/R)$ with $N=(2ZR)^{3/2}/12$, so $ZR=18^{1/3}N^{2/3}$ and $|E_x^{\rm LDA}|=\frac{4Z^2}{\pi^2}\int_0^R(1-r/R)^2dr=4Z^2R/(3\pi^2)$. Then $\bar sN^{1/3}\to\frac{3}{4\pi}\,2(3/2)^{1/3}\big/\big[4\cdot18^{1/3}/(3\pi^2)\big]=1.54$. The computed 1.46 lies 5.5 percent below this, so the $-1$ alone slightly exceeds the whole distance.

The slope of $\Delta/Z$ against $\ln N$ is 0.0332 both between $N=60$ and 110 and between $N=280$ and 408. An error of first order in $s$ would make $\Delta/Z$ grow as $N^{1/3}$, and the slope would have risen by a factor of about 1.6. The computed slope does not rise, which agrees with the logarithmic form and not with a first-order error.

This slope exceeds the 0.026 of the real atoms. Using it to extrapolate from helium gives 5.4 percent for xenon, against the computed 4.8. The model has a feature that neutral atoms lack: its Thomas–Fermi density ends at a sharp radius $R$. With $y=r/R$ and $k_F^2=(2Z/r)(1-y)$, one has $|\nabla n|/n=3/[2r(1-y)]$, and the steps used above give the integrand

$$\frac{9Z}{8\pi^2}\,\frac{dr}{r(1-y)}=\frac{9Z}{8\pi^2}\left(\frac1y+\frac1{1-y}\right)dy.$$

The second term is another logarithm, at the edge. It is cut off where the remaining distance $R(1-y)$ equals $1/k_F\approx[2Z(1-y)/R]^{-1/2}$, that is, at $(1-y)^3\sim1/(2ZR)$. The Thomas–Fermi electron count of this model, $N=(2ZR)^{3/2}/12$, gives $ZR\propto N^{2/3}$, so the edge adds $\frac29\ln N$ to the $\frac23\ln N$ from the centre. In a neutral atom the corresponding outer integrand falls as $\chi/x\propto x^{-4}$ and adds no logarithm.

If both ends carry the same effective coefficient, which is a conjecture, the atomic slope is three quarters of the model's, or 0.025. Xenon's deficit would then be $54\,(0.0709+0.025\times3.296)=8.3$ hartree, or 4.6 percent.

## Where $s$ does not fall

Two regions never join the bulk. At the nucleus an unscreened hydrogenic 1s pair has $|\nabla n|/n=2Z$ and $n(0)=2Z^3/\pi$, so $k_F=(6\pi)^{1/3}Z$ and $s=(6\pi)^{-1/3}=0.38$ for every $Z$; in a real atom, screening and the other s shells shift this value somewhat. This is below the mean $s$ of xenon, but unlike the bulk value it does not shrink as $Z$ grows. In the outer tail the density decays exponentially: $|\nabla n|/n$ tends to a constant while $k_F$ tends to zero, so $s$ grows without bound. The total relative error can still vanish because these regions carry a shrinking share of an energy that grows as $Z^{5/3}$.

## What to do about it

**Do not read the falling percentage as growing accuracy in energies.** Per unit of nuclear charge the deficit more than doubles, from 0.071 hartree in He to 0.158 in Xe. The result concerns total exchange energies. It gives no assurance for ionization or bonding, which depend on the outer electrons, where the large-$Z$ argument is weakest.

**Estimate the size of the error from the law.** Fitting He and Xe gives $B=0.0264$ and $C=0.0709-0.0264\ln2=0.0526$. For Mg this predicts

$$\Delta=12\,(0.0526+0.0264\ln12)=1.42\ \text{hartree},$$

against the computed 1.38. The two constants are an interpolation for neutral atoms: the slope is 0.025 between He and Mg and 0.028 between Mg and Xe, so they should not be taken as limiting values.

**Correct the functional where the error arises.** Gradient-corrected exchange uses $s$ as an ingredient and can address the deficit. Inserting $\mu=10/81$ alone leaves the logarithmic term too small. A useful diagnostic for any exchange functional is to plot its remaining error divided by $Z$ against $\ln Z$ for a series of atoms. A remaining slope shows that the error per unit charge still drifts along the series, even if one atom happens to come out well. It points to the logarithmic term, although over the range of real atoms lower-order terms also contribute to the slope. Where the total exchange energy itself matters, Fock exchange removes this error, though correlation must then be treated compatibly.

## Numbers as computed

```
He: HF total energy -2.8617 hartree
  exchange: exact -1.0258, LDA -0.8840, deficit 0.1417 hartree
  relative error 13.82 percent; s mean 0.911, median 0.762
Mg: HF total energy -199.6146 hartree
  exchange: exact -15.9943, LDA -14.6117, deficit 1.3826 hartree
  relative error 8.64 percent; s mean 0.652, median 0.618
Xe: HF total energy -7232.1282 hartree
  exchange: exact -179.0966, LDA -170.5662, deficit 8.5305 hartree
  relative error 4.76 percent; s mean 0.445, median 0.439
Z=54 2-el. ion: HF total energy -2882.3472 hartree
  exchange: exact -33.5276, LDA -28.7608, deficit 4.7668 hartree
  relative error 14.22 percent; s mean 0.891, median 0.734
He: mean s * Z^(1/3) = 1.148, deficit/Z = 0.0709 hartree
Mg: mean s * Z^(1/3) = 1.493, deficit/Z = 0.1152 hartree
Xe: mean s * Z^(1/3) = 1.682, deficit/Z = 0.1580 hartree
Mg, independent code: exact -15.9943, LDA -14.6117 hartree
Thomas-Fermi initial slope chi'(0) = -1.588071
Thomas-Fermi A in E_x = -A Z^(5/3): 0.2208 hartree
Xe: -E_x(LDA)/Z^(5/3) = 0.2211 hartree
Thomas-Fermi s*Z^(1/3): mean 1.938, median 1.548, minimum 1.409
  at x = 0.2: s*Z^(1/3) = 1.699
  at x = 0.5: s*Z^(1/3) = 1.436
  at x = 1.0: s*Z^(1/3) = 1.425
  at x = 2.0: s*Z^(1/3) = 1.595
s^2 integral per e-fold of r, over Z: 0.11405 hartree
Z ln Z coefficient for mu = 10/81: 0.00939 hartree
Hydrogenic shells: N, error (percent), mean s*N^(1/3), deficit/Z (hartree)
  2, 14.23, 1.122, 0.08893
  10, 7.98, 1.279, 0.13953
  28, 5.11, 1.350, 0.17341
  60, 3.56, 1.390, 0.19869
  110, 2.64, 1.416, 0.21880
  182, 2.04, 1.435, 0.23551
  280, 1.63, 1.449, 0.24979
  408, 1.33, 1.459, 0.26227
Hydrogenic limit of mean s*N^(1/3): 1.544
Slope of deficit/Z in ln N: N=60-110 0.03319, N=280-408 0.03315 hartree
Xe error from He by bare Z^(-2/3): 1.54 percent
Xe error from He with hydrogenic log slope: 5.43 percent
```
